**Ballistic thermal conductance of a harmonic sheet**

For perfect transmission, the conductance per width $G/W$ scales as $T^2$ for a linear branch $\omega=ck$ and as $T^{3/2}$ for a flexural branch $\omega=bk^2$; here $T$ is temperature, $\omega$ angular frequency, $k$ wave number, $c$ sound speed and $b$ the flexural coefficient. The program asserts that both formulas, with their prefactors, agree with a direct wave-vector integration of the heat current followed by a finite temperature difference. It also asserts the Bose integrals by quadrature, and the number of open channels by lattice Green-function transmission for a spring lattice and a bending lattice. Further assertions cover both limits of a sheet under tension, explicit channel sums for a tension-free strip of finite width with periodic edges, and the shrinking of the lattice correction on cooling. For the model parameters the flexural conductance at 1 K is $2.09\times10^{-4}$ W/(K m), 14.5 times the in-plane sum. Between 1 and 4 K the directly integrated conductances grow by factors of 8.0000 and 16.0000. The printed equality temperature of 210 K is an extrapolation beyond the long-wave regime.

## Numerical verification

```python
"""
Ballistic thermal conductance per width of a two-dimensional harmonic sheet.
Result under test, for perfect transmission and one polarization:
  omega = c k   : G/W = kB/(2 pi^2 c)       (kB T/hbar)^2   Gamma(4)   zeta(3)
  omega = b k^2 : G/W = kB/(2 pi^2 sqrt(b)) (kB T/hbar)^1.5 Gamma(7/2) zeta(5/2)
Symbols: T temperature, W width, k wave number, omega angular frequency,
c sound speed, b flexural coefficient, s speed set by tension,
a lattice spacing. SI units, except in the dimensionless lattice
Green-function test, where a = 1 and the stiffness scale is 1.
"""
import numpy as np
from scipy.constants import hbar, h, k as kB
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, zeta

b = 5.0e-7
c_slow, c_fast = 1.0e4, 1.5e4
s_tension = 100.0
a = 0.25e-9
width = 1.0e-6


def bose_weight(x):
    """x^2 e^x/(e^x-1)^2, written without overflow."""
    return (0.5 * x / np.sinh(0.5 * x))**2 if x > 0 else 1.0


def bose_integral(p):
    return gamma(p + 1) * zeta(p)


def g_linear(T, c):
    return kB / (2*np.pi**2*c) * (kB*T/hbar)**2 * bose_integral(3)


def g_flexural(T):
    return (kB / (2*np.pi**2*np.sqrt(b)) * (kB*T/hbar)**1.5
            * bose_integral(2.5))


# Bose integrals: quadrature against Gamma-zeta products
for p in (2.0, 2.5, 3.0):
    numeric = quad(lambda x: x**(p-2)*bose_weight(x), 0, 80,
                   epsabs=1e-11, limit=300)[0]
    assert abs(numeric/bose_integral(p) - 1) < 1e-7

# Heat current from its definition, on a Cartesian wave-vector grid
nodes, weights = np.polynomial.legendre.leggauss(500)


def g_cartesian(T, k_max, omega_and_vx):
    q = 0.5*k_max*(nodes + 1)
    wq = 0.5*k_max*weights
    kx, ky = np.meshgrid(q, q, indexing="ij")
    omega, vx = omega_and_vx(kx, ky)
    measure = 2*np.outer(wq, wq)/(2*np.pi)**2

    def current(temp):
        return np.sum(measure*vx*hbar*omega
                      / np.expm1(hbar*omega/(kB*temp)))
    step = 1e-3*T
    return (current(T+step) - current(T-step))/(2*step)


def linear_mode(c):
    def mode(kx, ky):
        kk = np.hypot(kx, ky)
        return c*kk, c*kx/kk
    return mode


def flexural_mode(kx, ky):
    return b*(kx**2 + ky**2), 2*b*kx


def tension_mode(kx, ky):
    k2 = kx**2 + ky**2
    omega = np.sqrt(b**2*k2**2 + s_tension**2*k2)
    return omega, kx*(2*b**2*k2 + s_tension**2)/omega


def lattice_mode(kx, ky):
    omega = b*(4 - 2*np.cos(kx*a) - 2*np.cos(ky*a))/a**2
    return omega, 2*b*np.sin(kx*a)/a


def flexural_cutoff(T):
    return np.sqrt(40*kB*T/(hbar*b))


direct_flex, direct_lin = {}, {}
for T in (1.0, 4.0):
    direct_flex[T] = g_cartesian(T, flexural_cutoff(T), flexural_mode)
    direct_lin[T] = sum(g_cartesian(T, 40*kB*T/(hbar*c), linear_mode(c))
                        for c in (c_slow, c_fast))
    formula_lin = g_linear(T, c_slow) + g_linear(T, c_fast)
    assert abs(direct_flex[T]/g_flexural(T) - 1) < 1e-4
    assert abs(direct_lin[T]/formula_lin - 1) < 1e-3


# Channel count from lattice Green functions (Caroli transmission)
def green_channels(omega, n_width, bending):
    """Summed transmission and worst distance from an integer."""
    ky = 2*np.pi*np.arange(n_width)/n_width
    mu = 4 - 2*np.cos(ky)
    h00 = np.zeros((n_width, 2, 2), complex)
    h01 = np.zeros_like(h00)
    if bending:
        h00[:, 0, 0] = h00[:, 1, 1] = mu**2 + 2
        h00[:, 0, 1] = h00[:, 1, 0] = -2*mu
        h01[:, 0, 0] = h01[:, 1, 1] = 1
        h01[:, 1, 0] = -2*mu
    else:
        h00[:, 0, 0] = h00[:, 1, 1] = mu
        h00[:, 0, 1] = h00[:, 1, 0] = -1
        h01[:, 1, 0] = -1
    h10 = np.swapaxes(h01, 1, 2).copy()
    z = omega**2*(1 + 1e-6j)*np.eye(2)
    bulk, right, left = h00.copy(), h00.copy(), h00.copy()
    alpha, beta = h01.copy(), h10.copy()
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        forward = alpha @ g @ beta
        backward = beta @ g @ alpha
        bulk = bulk + forward + backward
        right = right + forward
        left = left + backward
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
    sigma_r = h01 @ np.linalg.inv(z - right) @ h10
    sigma_l = h10 @ np.linalg.inv(z - left) @ h01
    green = np.linalg.inv(z - h00 - sigma_l - sigma_r)

    def dagger(m):
        return np.conj(np.swapaxes(m, 1, 2))
    gam_r = 1j*(sigma_r - dagger(sigma_r))
    gam_l = 1j*(sigma_l - dagger(sigma_l))
    trans = np.trace(gam_l @ green @ gam_r @ dagger(green),
                     axis1=1, axis2=2).real
    return trans.sum(), np.max(np.abs(trans - np.round(trans)))


n_width = 4001
channel_exponent = {}
channel_rows = []
for name, bending, power in (("spring", False, 1), ("bending", True, 2)):
    counts = []
    for ka in (0.2, 0.4):
        count, defect = green_channels(ka**power, n_width, bending)
        expected = n_width*ka/np.pi
        assert defect < 0.01
        assert abs(count/expected - 1) < 0.01
        counts.append(count)
        channel_rows.append((name, ka, count, expected))
    channel_exponent[name] = np.log(counts[1]/counts[0])/np.log(2**power)
    assert abs(channel_exponent[name] - 1/power) < 0.02


# Tension: one-dimensional frequency integral with the inverted dispersion
def g_tension(T):
    rate = kB*T/hbar

    def integrand(x):
        w = x*rate
        root = np.sqrt(s_tension**4 + 4*b**2*w**2)
        return np.sqrt(2*w**2/(s_tension**2 + root))*bose_weight(x)/scale
    scale = np.sqrt(rate/b)
    value = quad(integrand, 0, 80, epsabs=0, epsrel=1e-9, limit=300)[0]
    return kB*rate*scale*value/(2*np.pi**2)


def tension_exponent(T):
    return np.log(g_tension(1.01*T)/g_tension(T/1.01))/(2*np.log(1.01))


T_s = hbar*s_tension**2/(b*kB)
assert abs(g_cartesian(0.1, flexural_cutoff(0.1), tension_mode)
           / g_tension(0.1) - 1) < 2e-3
assert abs(g_tension(1e-3*T_s)/g_linear(1e-3*T_s, s_tension) - 1) < 1e-3
assert abs(g_tension(1e3*T_s)/g_flexural(1e3*T_s) - 1) < 1e-3


# Strip of finite width, periodic across: explicit sum over channels
def g_strip(T, cutoff_frequency):
    total, n = 0.0, 0
    while True:
        x0 = hbar*cutoff_frequency(2*np.pi*n/width)/(kB*T)
        if x0 > 45:
            break
        part = quad(bose_weight, x0, x0 + 50, limit=200)[0]
        total += part if n == 0 else 2*part
        n += 1
    return kB*(kB*T/hbar)*total/(2*np.pi)


strip_flex = g_strip(1.0, lambda q: b*q*q)/(width*g_flexural(1.0))
strip_lin = (g_strip(1.0, lambda q: c_slow*q)
             / (width*g_linear(1.0, c_slow)))
assert abs(strip_flex - 1) < 1e-3
assert abs(strip_lin - 1) < 0.01
T_cold = 1e-5
quantum_cold = np.pi**2*kB**2*T_cold/(3*h)
strip_cold = g_strip(T_cold, lambda q: b*q*q)/quantum_cold
assert abs(strip_cold - 1) < 1e-3
T_w_flex = hbar*b*(2*np.pi/width)**2/kB
T_w_lin = hbar*c_slow*(2*np.pi/width)/kB

# Lattice dispersion: error of the long-wave law, shrinking on cooling
lattice_ratio = {T: g_cartesian(T, np.pi/a, lattice_mode)/g_flexural(T)
                 for T in (1.0, 4.0, 10.0)}
assert abs(lattice_ratio[1.0] - 1) < 0.01
assert (abs(lattice_ratio[1.0] - 1) < abs(lattice_ratio[4.0] - 1)
        < abs(lattice_ratio[10.0] - 1))

# Quick estimate: channel number taken at the mean weighted frequency
x_mean = bose_integral(3)/bose_integral(2)
quantum_1K = np.pi**2*kB**2/(3*h)
omega_mean = x_mean*kB/hbar
estimate_flex = quantum_1K*np.sqrt(omega_mean/b)/np.pi
estimate_lin = quantum_1K*omega_mean/(np.pi*c_slow)
direct_slow = g_cartesian(1.0, 40*kB/(hbar*c_slow), linear_mode(c_slow))
assert abs(estimate_lin/direct_slow - 1) < 1e-3
assert 1 < estimate_flex/direct_flex[1.0] < 1.15

# Extrapolated temperature at which flexural and in-plane terms are equal
inverse_speed = 1/c_slow + 1/c_fast
T_cross = (hbar/kB)*(bose_integral(2.5)
                     / (bose_integral(3)*np.sqrt(b)*inverse_speed))**2
T_root = brentq(lambda T: g_flexural(T) - g_linear(T, c_slow)
                - g_linear(T, c_fast), 1.0, 1e4)
assert abs(T_root/T_cross - 1) < 1e-8

print(f"flexural coefficient b = {b:.1e} m^2/s")
print(f"in-plane speeds = {c_slow:.0f}, {c_fast:.0f} m/s")
print(f"lattice spacing a = {a*1e9:.2f} nm; strip width = {width*1e6:.1f} um")
print(f"I_2 = {bose_integral(2):.5f}")
print(f"I_5/2 = {bose_integral(2.5):.5f}")
print(f"I_3 = {bose_integral(3):.5f}")
print(f"kB T/hbar at 1 K = {kB/hbar:.4e} 1/s")
print(f"flexural thermal k at 1 K = {np.sqrt(kB/hbar/b):.3e} 1/m")
print(f"slow linear thermal k at 1 K = {kB/hbar/c_slow:.3e} 1/m")
print("G/W in W/(K m): T, flexural, in-plane sum, ratio")
for T in (1.0, 4.0, 10.0):
    gf = g_flexural(T)
    gl = g_linear(T, c_slow) + g_linear(T, c_fast)
    print(f"  {T:4.0f} K  {gf:.4e}  {gl:.4e}  {gf/gl:.2f}")
print(f"slow branch alone at 1 K = {g_linear(1.0, c_slow):.4e} W/(K m)")
print(f"fast branch alone at 1 K = {g_linear(1.0, c_fast):.4e} W/(K m)")
print(f"flexural, 1 um wide, 1 K = {g_flexural(1.0)*width*1e12:.1f} pW/K")
print("direct k-space integration, G(4 K)/G(1 K):")
print(f"  flexural {direct_flex[4.0]/direct_flex[1.0]:.4f}")
print(f"  in-plane {direct_lin[4.0]/direct_lin[1.0]:.4f}")
print(f"Green-function channels, {n_width} sites wide: ka, count, k W/pi")
for name, ka, count, expected in channel_rows:
    print(f"  {name:8s} {ka:.1f}  {count:.2f}  {expected:.2f}")
print(f"channel exponent, spring lattice = {channel_exponent['spring']:.3f}")
print(f"channel exponent, bending lattice = {channel_exponent['bending']:.3f}")
print(f"one-channel conductance at 1 K = {quantum_1K*1e12:.4f} pW/K")
print(f"mean weighted x = {x_mean:.4f}")
print(f"quick flexural estimate at 1 K = {estimate_flex:.4e} W/(K m)")
print(f"quick/full, flexural = {estimate_flex/g_flexural(1.0):.4f}")
print(f"extrapolated equality temperature = {T_cross:.1f} K")
print(f"flexural thermal k times a there = "
      f"{a*np.sqrt(kB*T_cross/hbar/b):.2f}")
print("lattice/long-wave flexural conductance:")
for T, ratio in lattice_ratio.items():
    print(f"  {T:4.0f} K  {ratio:.4f}")
print(f"tension speed s = {s_tension:.0f} m/s; T_s = {T_s:.4f} K")
print("flexural branch under tension: T, exponent, G/G(no tension)")
for T in (0.01, 0.1, 1.0, 10.0):
    print(f"  {T:5.2f} K  {tension_exponent(T):.3f}"
          f"  {g_tension(T)/g_flexural(T):.4f}")
print(f"width temperature, tension-free flexural = {T_w_flex*1e3:.4f} mK")
print(f"width temperature, slow linear = {T_w_lin*1e3:.1f} mK")
print(f"strip sum/wide formula at 1 K, flexural = {strip_flex:.5f}")
print(f"strip sum/wide formula at 1 K, slow linear = {strip_lin:.5f}")
print(f"flexural strip at {T_cold*1e3:.2f} mK / one quantum = "
      f"{strip_cold:.5f}")
print("all assertions hold")
```

Output:

```
flexural coefficient b = 5.0e-07 m^2/s
in-plane speeds = 10000, 15000 m/s
lattice spacing a = 0.25 nm; strip width = 1.0 um
I_2 = 3.28987
I_5/2 = 4.45823
I_3 = 7.21234
kB T/hbar at 1 K = 1.3092e+11 1/s
flexural thermal k at 1 K = 5.117e+08 1/m
slow linear thermal k at 1 K = 1.309e+07 1/m
G/W in W/(K m): T, flexural, in-plane sum, ratio
     1 K  2.0890e-04  1.4411e-05  14.50
     4 K  1.6712e-03  2.3058e-04  7.25
    10 K  6.6061e-03  1.4411e-03  4.58
slow branch alone at 1 K = 8.6466e-06 W/(K m)
fast branch alone at 1 K = 5.7644e-06 W/(K m)
flexural, 1 um wide, 1 K = 208.9 pW/K
direct k-space integration, G(4 K)/G(1 K):
  flexural 8.0000
  in-plane 16.0000
Green-function channels, 4001 sites wide: ka, count, k W/pi
  spring   0.2  255.00  254.71
  spring   0.4  513.00  509.42
  bending  0.2  255.00  254.71
  bending  0.4  513.00  509.42
channel exponent, spring lattice = 1.008
channel exponent, bending lattice = 0.504
one-channel conductance at 1 K = 0.9464 pW/K
mean weighted x = 2.1923
quick flexural estimate at 1 K = 2.2825e-04 W/(K m)
quick/full, flexural = 1.0926
extrapolated equality temperature = 210.1 K
flexural thermal k times a there = 1.85
lattice/long-wave flexural conductance:
     1 K  1.0020
     4 K  1.0083
    10 K  1.0218
tension speed s = 100 m/s; T_s = 0.1528 K
flexural branch under tension: T, exponent, G/G(no tension)
   0.01 K  1.949  0.4016
   0.10 K  1.659  0.8215
   1.00 K  1.524  0.9745
  10.00 K  1.503  0.9972
width temperature, tension-free flexural = 0.1508 mK
width temperature, slow linear = 479.9 mK
strip sum/wide formula at 1 K, flexural = 1.00000
strip sum/wide formula at 1 K, slow linear = 1.00266
flexural strip at 0.01 mK / one quantum = 1.00004
all assertions hold
```
